# Magnetoviscosity and Negative Magnetoresistance of a Two-Dimensional Viscous Electron Channel: verification in Python

```python
"""
Magnetoviscosity of a two-dimensional electron liquid and the resistance of a
viscous channel.

Result under test, with x = omega_c*tau2 and nu0 = v^2*tau2/4:
    shear viscosity  nu   = nu0 / (1 + (2x)^2)
    Hall viscosity   nu_H = nu0 * 2x / (1 + (2x)^2)
    channel (no slip) rho = m/(n e^2 tau1) / (1 - tanh(z)/z),
                      z = W/(2 sqrt(nu tau1)).
v: Fermi speed, omega_c = e B/m: cyclotron frequency (counterclockwise),
tau1: momentum relaxation time, tau2: second-harmonic relaxation time,
W: channel width, u: drift velocity, g(phi): scaled angular distribution whose
first harmonic is u_x cos(phi) + u_y sin(phi).
Viscosities are kinematic (divided by mass density).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy import constants as const


def viscosities(nu0, x):
    """Derived shear and Hall viscosities."""
    return nu0 / (1 + 4 * x**2), nu0 * 2 * x / (1 + 4 * x**2)


def hydro_mean_velocity(nu, rate1, width):
    """Derived mean no-slip velocity for unit force per mass."""
    if rate1 == 0:
        return width**2 / (12 * nu)
    z = width / (2 * np.sqrt(nu / rate1))
    return (1 - np.tanh(z) / z) / rate1


K = 32                                   # directions on the Fermi line
phi = 2 * np.pi * (np.arange(K) + 0.5) / K
cosine, sine = np.cos(phi), np.sin(phi)


def angular_operator(omega_c, rate1, rate_even, rate_odd):
    """omega_c d/dphi plus relaxation, acting on values at the directions."""
    m = np.rint(np.fft.fftfreq(K) * K)
    order = np.abs(m)
    rates = np.where(order % 2 == 0, rate_even, rate_odd).astype(float)
    rates[order == 0] = 0.0
    rates[order == 1] = rate1
    rotation = np.where(order == K // 2, 0.0, m)
    waves = np.exp(1j * np.outer(phi, m))
    return ((waves * (rates + 1j * omega_c * rotation))
            @ waves.conj().T / K).real


def kinetic_channel(tau2, x, rate1, cells=200):
    """Boltzmann equation between diffuse walls; W = v = force/mass = 1."""
    omega_c = x / tau2
    y = -0.5 * np.cos(np.pi * np.arange(cells + 1) / cells)
    h = np.diff(y)
    local = angular_operator(omega_c, rate1, 1 / tau2, 1 / tau2)
    left = sp.eye(cells, cells + 1)
    right = sp.eye(cells, cells + 1, k=1)
    bulk = (sp.kron(right - left, sp.diags(sine))
            + sp.kron(sp.diags(h / 2) @ (left + right), local))
    up, down = sine > 0, sine < 0
    # Lower wall emits zero: this fixes the free constant in the potential.
    lower = np.eye(K)[up]
    # Upper wall re-emits isotropically, with no net particle flux.
    upper = np.eye(K)[down] - np.where(up, sine, 0) / sine[up].sum()
    rest = sp.csr_matrix((K // 2, cells * K))
    matrix = sp.vstack([sp.hstack([sp.csr_matrix(lower), rest]), bulk,
                        sp.hstack([rest, sp.csr_matrix(upper)])]).tocsc()
    source = np.concatenate([np.zeros(K // 2), np.kron(h, cosine),
                             np.zeros(K // 2)])
    g = spsolve(matrix, source, permc_spec="NATURAL").reshape(cells + 1, K)
    assert np.all(np.isfinite(g))
    u = 2 * (g @ cosine) / K
    potential = g.mean(axis=1)
    mean_u = np.sum(h * (u[1:] + u[:-1]) / 2)
    return y, u, potential, mean_u


# ---- Stress from the memory of shear along a cyclotron orbit (v = tau2 = 1)
gradient = np.array([[0.7, -0.4], [1.1, -0.7]])     # gradient[i,j] = d_j u_i
S1 = gradient[0, 0] - gradient[1, 1]
S2 = gradient[1, 0] + gradient[0, 1]


def shear_drive(angle):
    direction = np.array([np.cos(angle), np.sin(angle)])
    return direction @ gradient @ direction


orbit_error = 0.0
for x in (0.0, 0.5, 1.3, -0.8):
    memory = np.array([-quad(lambda t: np.exp(-t) * shear_drive(a - x * t),
                             0, 40, limit=300)[0] for a in phi])
    stress_xy = 2 * np.mean(cosine * sine * memory)
    stress_diff = np.mean((cosine**2 - sine**2) * memory)
    nu, nu_hall = viscosities(0.25, x)
    orbit_error = max(orbit_error,
                      abs(stress_xy + nu * S2 + nu_hall * S1),
                      abs(stress_diff + nu * S1 - nu_hall * S2))
assert orbit_error < 1e-7

# ---- Shear wave of finite wavelength, with a long-lived third harmonic
q, x_wave, tau3 = 0.1, 0.5, 3.0                      # v = tau2 = 1
wave_matrix = 1j * q * np.diag(sine) + angular_operator(x_wave, 0, 1, 1 / tau3)
wave_g = np.linalg.solve(wave_matrix, cosine.astype(complex))
wave_nu = 1 / (q**2 * 2 * np.mean(cosine * wave_g))
closure = 1 + 2j * x_wave + (q**2 / 4) / (1 / tau3 + 3j * x_wave)
corrected_nu = 0.25 * (1 / closure).real
local_nu = viscosities(0.25, x_wave)[0]
assert abs(wave_nu / corrected_nu - 1) < 1e-5        # higher harmonics remain
assert abs(wave_nu / local_nu - 1) < 5e-3            # order q^2 is left out

# ---- Both viscosities read from the middle of the kinetic channel flow
kn = 0.02
central = {}
for x in (0.5, 1.0):
    y, u, potential, _ = kinetic_channel(kn, x, 0.0)
    middle = np.abs(y) < 0.15
    curvature = 2 * np.polyfit(y[middle], u[middle], 2)[0]
    cell_middle = np.abs((y[1:] + y[:-1]) / 2) < 0.12
    hall_excess = (np.diff(potential) / np.diff(y)
                   - x / kn * (u[1:] + u[:-1]) / 2)[cell_middle].mean()
    measured = (-1 / curvature, hall_excess / curvature)
    central[x] = np.array(measured) / (kn / 4)
    assert np.allclose(measured, viscosities(kn / 4, x), rtol=1e-3)

# ---- Mean flow extrapolated to vanishing l2/W; 1% allows for order (l2/W)^2
limits = []
for x, gurzhi in ((0, np.inf), (0.5, np.inf), (1, np.inf), (0.5, 0.3)):
    ratios = []
    for kn in (0.02, 0.01):
        nu0 = kn / 4
        rate1 = 0.0 if np.isinf(gurzhi) else nu0 / gurzhi**2
        kinetic = kinetic_channel(kn, x, rate1)[3]
        ratios.append(kinetic / hydro_mean_velocity(
            viscosities(nu0, x)[0], rate1, 1.0))
    limit = 2 * ratios[1] - ratios[0]
    limits.append((x, gurzhi, ratios[0], ratios[1], limit))
    assert abs(limit - 1) < 0.01, (x, gurzhi, ratios, limit)

# ---- Worked example
mass_ratio, density = 0.1, 3e15
tau2, tau1, width = 1e-12, 500e-12, 5e-6
mass, e, hbar = mass_ratio * const.m_e, const.e, const.hbar
k_fermi = np.sqrt(2 * np.pi * density)
v = hbar * k_fermi / mass
fermi_energy = mass * v**2 / 2
nu0 = v**2 * tau2 / 4
drude = mass / (density * e**2 * tau1)
rows = []
for field in (0.0, 0.1, 0.2, 0.3, 0.4, 0.5):
    x = e * field / mass * tau2
    nu, nu_hall = viscosities(nu0, x)
    rho = mass / (density * e**2) / hydro_mean_velocity(nu, 1 / tau1, width)
    scaled_u = kinetic_channel(v * tau2 / width, x, width / (v * tau1))[3]
    rho_kinetic = mass / (density * e**2) * v / (width * scaled_u)
    rows.append((field, x, nu, nu_hall, rho, rho_kinetic))
table = np.array(rows)
assert np.all(np.diff(table[:, 4]) < 0)
assert np.all(np.diff(table[:, 5]) < 0)
assert np.all(table[:, 4] > drude)

print("TESTS")
print(f"largest orbit-stress error (v=tau2=1): {orbit_error:.1e}")
print(f"shear wave: q l2 = {q}, omega_c tau2 = {x_wave}, tau3/tau2 = {tau3}")
print(f"  nu/nu0 kinetic            = {4 * wave_nu.real:.6f}")
print(f"  nu/nu0 with 3rd harmonic  = {4 * corrected_nu:.6f}")
print(f"  nu/nu0 local formula      = {4 * local_nu:.6f}")
for x, values in central.items():
    print(f"channel centre, omega_c tau2 = {x}: nu/nu0 = {values[0]:.5f},"
          f" nu_H/nu0 = {values[1]:.5f}")
print("mean flow, kinetic / no-slip, at l2/W = 0.02, 0.01, extrapolated:")
for x, gurzhi, coarse, fine, limit in limits:
    print(f"  omega_c tau2 = {x}, D(B=0)/W = {gurzhi}:"
          f" {coarse:.4f}, {fine:.4f}, {limit:.4f}")
print("EXAMPLE")
print(f"mass = {mass_ratio} m_e, density = {density:.1e} m^-2")
print(f"tau2 = {tau2 * 1e12:.1f} ps, tau1 = {tau1 * 1e12:.0f} ps,"
      f" W = {width * 1e6:.1f} um")
print(f"Fermi speed = {v:.4e} m/s")
print(f"Fermi energy = {fermi_energy / e * 1e3:.3f} meV")
print(f"l2 = {v * tau2 * 1e6:.4f} um, l2/W = {v * tau2 / width:.4f}")
print(f"l1 = v tau1 = {v * tau1 * 1e6:.2f} um")
print(f"nu0 = {nu0:.4e} m^2/s")
print(f"D(B=0) = {np.sqrt(nu0 * tau1) * 1e6:.4f} um")
print(f"z(B=0) = {width / (2 * np.sqrt(nu0 * tau1)):.4f}")
print(f"half-viscosity field = {mass / (2 * e * tau2):.4f} T")
print(f"Drude resistivity = {drude:.4f} ohm")
print(f"purely viscous resistivity at B=0 = "
      f"{12 * mass * nu0 / (density * e**2 * width**2):.4f} ohm")
print("B (T) | omega_c tau2 | nu, nu_H (1e-3 m^2/s) | rho no-slip,"
      " rho kinetic (ohm)")
for field, x, nu, nu_hall, rho, rho_kinetic in rows:
    print(f"{field:.1f} | {x:.4f} | {nu * 1e3:.4f}, {nu_hall * 1e3:.4f}"
          f" | {rho:.4f}, {rho_kinetic:.4f}")
change = 100 * (table[-1, 4:] / table[0, 4:] - 1)
print(f"change of rho, 0 to 0.5 T: no-slip {change[0]:.2f} %,"
      f" kinetic {change[1]:.2f} %")
slip = 100 * (table[:, 5] / table[:, 4] - 1)
print(f"kinetic relative to no-slip: {slip[0]:.2f} % at 0 T,"
      f" {slip[-1]:.2f} % at 0.5 T")
print(f"no-slip rho at 0 T = {table[0, 4] * e**2 / hbar:.4e} hbar/e^2")
print(f"no-slip rho at 0.5 T = {table[-1, 4] * e**2 / hbar:.4e} hbar/e^2")
field, x, nu, nu_hall = rows[3][:4]
diffusion = np.sqrt(nu * tau1)
centre_ratio = -1 / (diffusion**2 * (np.cosh(width / (2 * diffusion)) - 1))
hall_change = nu_hall * centre_ratio / (x / tau2)
print(f"no-slip Hall-viscous change of central Hall field at {field:.1f} T = "
      f"{100 * hall_change:.4f} %")
print(f"cyclotron radius at 0.5 T = {v * tau2 / rows[-1][1] * 1e6:.4f} um")
print(f"hbar omega_c / Fermi energy at 0.5 T = "
      f"{hbar * rows[-1][1] / tau2 / fermi_energy:.4f}")
print("verified")
```

It prints:

```
TESTS
largest orbit-stress error (v=tau2=1): 9.9e-16
shear wave: q l2 = 0.1, omega_c tau2 = 0.5, tau3/tau2 = 3.0
  nu/nu0 kinetic            = 0.500795
  nu/nu0 with 3rd harmonic  = 0.500794
  nu/nu0 local formula      = 0.500000
channel centre, omega_c tau2 = 0.5: nu/nu0 = 0.50000, nu_H/nu0 = 0.50000
channel centre, omega_c tau2 = 1.0: nu/nu0 = 0.20000, nu_H/nu0 = 0.40000
mean flow, kinetic / no-slip, at l2/W = 0.02, 0.01, extrapolated:
  omega_c tau2 = 0, D(B=0)/W = inf: 1.0769, 1.0383, 0.9996
  omega_c tau2 = 0.5, D(B=0)/W = inf: 1.0251, 1.0125, 1.0000
  omega_c tau2 = 1, D(B=0)/W = inf: 0.9987, 0.9993, 0.9999
  omega_c tau2 = 0.5, D(B=0)/W = 0.3: 1.0139, 1.0069, 1.0000
EXAMPLE
mass = 0.1 m_e, density = 3.0e+15 m^-2
tau2 = 1.0 ps, tau1 = 500 ps, W = 5.0 um
Fermi speed = 1.5894e+05 m/s
Fermi energy = 7.182 meV
l2 = 0.1589 um, l2/W = 0.0318
l1 = v tau1 = 79.47 um
nu0 = 6.3156e-03 m^2/s
D(B=0) = 1.7770 um
z(B=0) = 1.4068
half-viscosity field = 0.2843 T
Drude resistivity = 2.3658 ohm
purely viscous resistivity at B=0 = 3.5859 ohm
B (T) | omega_c tau2 | nu, nu_H (1e-3 m^2/s) | rho no-slip, rho kinetic (ohm)
0.0 | 0.0000 | 6.3156, 0.0000 | 6.4003, 5.9116
0.1 | 0.1759 | 5.6202, 1.9770 | 6.0027, 5.6177
0.2 | 0.3518 | 4.2246, 2.9721 | 5.2023, 4.9927
0.3 | 0.5276 | 2.9880, 3.1532 | 4.4877, 4.3939
0.4 | 0.7035 | 2.1195, 2.9822 | 3.9789, 3.9428
0.5 | 0.8794 | 1.5429, 2.7136 | 3.6339, 3.6248
change of rho, 0 to 0.5 T: no-slip -43.22 %, kinetic -38.68 %
kinetic relative to no-slip: -7.64 % at 0 T, -0.25 % at 0.5 T
no-slip rho at 0 T = 1.5579e-03 hbar/e^2
no-slip rho at 0.5 T = 8.8454e-04 hbar/e^2
no-slip Hall-viscous change of central Hall field at 0.3 T = -0.1365 %
cyclotron radius at 0.5 T = 0.1807 um
hbar omega_c / Fermi energy at 0.5 T = 0.0806
verified
```
